**Barrier shift from a displaced ionic plane: microscopic test and Ag/InP(110) estimate**

The program tests $\Delta\Phi_n=-e^2Z^*u/(\varepsilon_0\varepsilon_\infty A)$, where $u$ is the displacement of one ionic plane away from the metal, $Z^*$ its Born charge number, $\varepsilon_\infty$ the electronic dielectric constant and $A$ the lateral cell area. In a self-consistent tight-binding crystal, $Z^*$ comes from a Berry phase and $\varepsilon_\infty$ from a free slab in a field, while the barrier shift is read directly from a metal contact. The program asserts that the direct and predicted slopes agree within 0.2 % for a plane far from the metal, for two metals with different barriers; the output shows $-47.83$ eV/nm for both slopes. It also asserts the sign change for the anion, the reduction when the anion follows by 20 %, the vanishing shift of a rigidly moved neutral plane, and stability against a larger stack. The force on the plane per internal field, taken from total free energies, is asserted to equal $Z^*$ within 0.3 %. The printed ratios, computed for the metal with site energy 0.6 eV, show the formula failing for the first planes, with 0.66 of the predicted slope at plane 1 and 0.996 at plane 6. For rough InP(110) parameters, displacing one bulk-like In plane by 0.005 nm toward the metal raises the barrier by 0.096 eV if all other ions stay clamped. Relaxation of the neighbouring ions can remove most of this shift, so the value applies to an offset between cations and anions that remains after relaxation. The program also prints the size of several neglected effects.

## Numerical check

```python
"""
Result under test: an ionic plane near a metal contact moves by u along the
normal, away from the metal, all other ions clamped. The n-type barrier shifts by
    dPhi_n = - e^2 Z u / (eps0 eps A)
Z   : Born charge number (polarization response at zero macroscopic field)
eps : electronic (clamped-ion) dielectric constant,  A : lateral cell area.

Test system: tight-binding planes, each with one cation and one anion per cell,
coupled by the electrostatics of Gaussian-smeared charged sheets (Hartree level).
The metal has the same geometry but no cation-anion energy difference.
Lengths in nm, energies in eV, charges in units of e.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, expit, xlogy

E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9      # V nm
SPACING, AREA, SMEAR = 0.2, 0.25, 0.05       # nm, nm^2, nm
SPLIT, HUBBARD = 2.5, 1.0                    # eV (half splitting), eV
HOP_OUT, HOP_IN = 1.8, 1.0                   # eV, between and within planes
KT_MODEL = 0.05                              # eV, electronic smearing
STEP = 5e-4                                  # nm, finite-difference step
SHEET = E_OVER_EPS0 / AREA                   # V/nm per e per cell


def build(n_metal, n_semi, offset, moved=None):
    """Positions, hopping matrix and site energies; moved = {site: u}."""
    planes = n_metal + n_semi
    z = np.repeat(np.arange(planes) * SPACING, 2)
    z = z - z.mean()
    for site, u in (moved or {}).items():
        z[site] += u
    energy = np.tile([SPLIT, -SPLIT], planes)
    energy[:2 * n_metal] = offset
    hop = np.zeros((2 * planes, 2 * planes))
    for p in range(planes):
        hop[2 * p, 2 * p + 1] = HOP_IN
        if p + 1 < planes:
            for i, j in ((2 * p, 2 * p + 3), (2 * p + 1, 2 * p + 2)):
                hop[i, j] = HOP_OUT * (SPACING / (z[j] - z[i]))**2
    return z, hop + hop.T, energy


def sheet_interaction(z):
    dz = z[:, None] - z[None, :]
    mean_distance = (dz * erf(dz / (2 * SMEAR)) + 2 * SMEAR / np.sqrt(np.pi)
                     * np.exp(-dz**2 / (4 * SMEAR**2)))
    return -0.5 * SHEET * mean_distance + HUBBARD * np.eye(len(z))


def newton_matrix(e, C, f, kT, W):
    """Inverse Jacobian of the self-consistency condition, fixed electron number."""
    n = len(e)
    de = e[:, None] - e[None, :]
    near = np.abs(de) < 1e-7
    ratio = (f[:, None] - f[None, :]) / np.where(near, 1.0, de)
    ratio = np.where(near, -(f * (1 - f) / kT)[:, None], ratio)
    pairs = (C[:, :, None] * C[:, None, :]).reshape(n, -1)
    chi = 2 * (pairs * ratio.ravel()) @ pairs.T
    row = chi.sum(axis=1)
    if row.sum() < -1e-8:
        chi = chi - np.outer(row, row) / row.sum()
    return np.linalg.inv(np.eye(n) - chi @ W)


def solve(stack, field=0.0, start=None):
    """Self-consistent stack in an external field (V/nm) along +z."""
    z, hop, energy = stack
    W = sheet_interaction(z)
    n_sites = len(z)
    if start is None:
        q, J, temperatures = np.zeros(n_sites), None, (0.5, 0.15, KT_MODEL)
    else:
        q, J, temperatures = start["q"].copy(), start["J"], (KT_MODEL,)
    for kT in temperatures:
        if start is None:
            J = None
        converged = False
        for iteration in range(120):
            v = energy - W @ q + field * z
            e, C = eigh(hop + np.diag(v))
            mu = brentq(lambda m: 2 * expit((m - e) / kT).sum() - n_sites,
                        e[0] - 40 * kT, e[-1] + 40 * kT,
                        xtol=1e-14, rtol=1e-14, maxiter=500)
            f = expit((mu - e) / kT)
            n = 2 * (C**2) @ f
            residual = 1 - n - q
            size = np.abs(residual).max()
            if size < 1e-10:
                converged = True
                break
            if J is None or size > 0.02 or iteration % 10 == 9:
                J = newton_matrix(e, C, f, kT, W)
            change = J @ residual
            q = q + change * min(1.0, 0.3 / np.abs(change).max())
        assert converged, "self-consistency not reached"
    if start is None:
        J = newton_matrix(e, C, f, KT_MODEL, W)
    charge, hole = 1 - n, expit((e - mu) / KT_MODEL)
    free = (2 * f @ e - n @ (v - energy) + 0.5 * charge @ W @ charge
            - field * charge @ z
            + 2 * KT_MODEL * (xlogy(f, f) + xlogy(hole, hole)).sum())
    return {"q": q, "J": J, "v": v, "mu": mu, "free": free, "z": z}


def bulk_dipole(u, n_k=1600):
    """Cell dipole (e nm) and cation charge; whole cation sublattice moved by u,
    zero macroscopic field, electronic part from the Berry phase."""
    k = 2 * np.pi * np.arange(n_k) / n_k
    G = 2 * np.pi * np.arange(1, 60) / SPACING
    weight = 2 * SHEET / SPACING * np.exp(-(G * SMEAR)**2) / G**2
    same, other = weight.sum(), (weight * np.cos(G * u)).sum()
    forward = HOP_OUT * (SPACING / (SPACING - u))**2
    backward = HOP_OUT * (SPACING / (SPACING + u))**2
    h = HOP_IN + forward * np.exp(1j * k) + backward * np.exp(-1j * k)

    def lower_band(q):
        shift = q * (same - other + HUBBARD)
        H = np.zeros((n_k, 2, 2), complex)
        H[:, 0, 0], H[:, 1, 1] = SPLIT - shift, -SPLIT + shift
        H[:, 0, 1], H[:, 1, 0] = h, h.conj()
        return np.linalg.eigh(H)[1][:, :, 0]

    def mismatch(q):
        return 1 - 2 * np.mean(np.abs(lower_band(q)[:, 0])**2) - q

    q = brentq(mismatch, -1, 1, xtol=1e-13)
    c = lower_band(q)
    links = np.sum(c.conj() * np.roll(c, -1, axis=0), axis=1)
    phase = -np.angle(np.prod(links / np.abs(links)))
    return u * q - SPACING * phase / np.pi, q


# ---- bulk quantities from their definitions
born = (bulk_dipole(STEP)[0] - bulk_dipole(-STEP)[0]) / (2 * STEP)
static_charge = bulk_dipole(0.0)[1]
FIELD = 0.1
slab = solve(build(0, 36, 0.0), FIELD)
inner_field = (slab["v"][48] - slab["v"][24]) / (slab["z"][48] - slab["z"][24])
eps_inf = FIELD / inner_field
predicted = -SHEET * born / eps_inf          # eV per nm


# ---- barrier shift read directly from the metal contact
class Contact:
    def __init__(self, n_metal, n_semi, offset, deep):
        self.args = (n_metal, n_semi, offset)
        self.first = 2 * n_metal             # cation site of semiconductor plane 1
        self.deep = self.site(deep)
        self.rest = solve(build(*self.args))

    def site(self, plane):
        return self.first + 2 * (plane - 1)

    def run(self, moved, field=0.0):
        return solve(build(*self.args, moved), field, self.rest)

    def barrier(self, state=None):
        # the conduction edge of this crystal is the cation site energy
        state = state or self.rest
        return state["v"][self.deep] - state["mu"]

    def slope(self, plane, cation=1.0, anion=0.0):
        s = self.site(plane)
        values = [self.barrier(self.run({s: x * cation, s + 1: x * anion}))
                  for x in (STEP, -STEP)]
        return (values[0] - values[1]) / (2 * STEP)


contact = Contact(24, 36, 0.6, 24)
PLANE = 12
near = {p: contact.slope(p) for p in (1, 2, 3, 4, 6)}
direct = contact.slope(PLANE)
assert abs(direct / predicted - 1) < 2e-3
assert abs(near[1] / predicted - 1) > abs(direct / predicted - 1)
# neither the static charge nor the unscreened Born charge gives the shift
static_guess = -SHEET * static_charge / eps_inf
bare_guess = -SHEET * born
assert abs(static_guess / direct - 1) > 0.1 and abs(bare_guess / direct - 1) > 0.1

# anion moved alone, anion following by one fifth, neutral plane moved whole
anion_slope = contact.slope(PLANE, 0.0, 1.0)
follow_slope = contact.slope(PLANE, 1.0, 0.2)
whole_slope = contact.slope(PLANE, 1.0, 1.0)
assert abs(anion_slope / predicted + 1) < 2e-3
assert abs(follow_slope / (0.8 * predicted) - 1) < 2e-3
assert abs(whole_slope) < 2e-3 * abs(predicted)

# another metal: another barrier, same shift
contact2 = Contact(24, 36, -0.6, 24)
direct2 = contact2.slope(PLANE)
assert abs(contact2.barrier() - contact.barrier()) > 0.1
assert abs(direct2 / predicted - 1) < 2e-3

# force on the plane per internal field, from total free energies
s12 = contact.site(PLANE)
runs = {(a, b): contact.run({s12: a * STEP}, b * FIELD)
        for a in (1, -1) for b in (1, -1)}
force = -sum(a * b * r["free"] for (a, b), r in runs.items()) / (4 * STEP)
i, j = contact.site(18), contact.site(26)
dv = (runs[1, 1]["v"] - runs[1, -1]["v"]) / 2
field_in = (dv[j] - dv[i]) / (contact.rest["z"][j] - contact.rest["z"][i])
force_charge = force / field_in
assert abs(force_charge / born - 1) < 3e-3
assert abs(field_in * eps_inf / FIELD - 1) < 3e-3

# size convergence and nonlinearity in the displacement
large = Contact(34, 44, 0.6, 30)
direct_large = large.slope(16)
assert abs(direct_large / direct - 1) < 2e-3
nonlinear = {}
for u in (-0.005, 0.005, -0.01, 0.01):
    change = contact.barrier(contact.run({s12: u})) - contact.barrier()
    nonlinear[u] = 100 * (change / (direct * u) - 1)

# ---- example: Ag on n-type InP(110), rough typical parameters
lattice, born_in, eps_e, eps_s, mass = 0.59, 2.5, 9.6, 12.5, 0.08
barrier0, doping, temperature, u_in = 0.5, 1e17, 300.0, -0.005
plane_distance, breakdown = 1.5, 0.5         # nm, MV/cm
area = lattice**2 / np.sqrt(2)
shift = -E_OVER_EPS0 * born_in * u_in / (eps_e * area)
kT = sc.k * temperature / sc.e
permittivity = eps_s * sc.epsilon_0
n_c = 2 * (2 * np.pi * mass * sc.m_e * sc.k * temperature / sc.h**2)**1.5 / 1e6
fermi_depth = kT * np.log(n_c / doping)


def contact_field(barrier):
    """Depletion field at the contact at zero bias, V/m."""
    return np.sqrt(2 * sc.e * doping * 1e6 * (barrier - fermi_depth) / permittivity)


def image_lowering(barrier):
    return np.sqrt(sc.e * contact_field(barrier) / (4 * np.pi * permittivity))


field0, field1 = contact_field(barrier0), contact_field(barrier0 + shift)
lowering0 = image_lowering(barrier0)
lowering_change = image_lowering(barrier0 + shift) - lowering0
drop_change = (field1 - field0) * plane_distance * 1e-9
e00 = sc.hbar / 2 * np.sqrt(doping * 1e6 / (mass * sc.m_e * permittivity))

print("MODEL CRYSTAL AND CONTACT")
print(f"plane spacing {SPACING} nm, cell area {AREA} nm^2, smearing {SMEAR} nm")
print(f"half splitting {SPLIT} eV, on-site repulsion {HUBBARD} eV")
print(f"hopping between planes {HOP_OUT} eV, within a plane {HOP_IN} eV")
print(f"electronic smearing kT {KT_MODEL} eV, difference step {STEP} nm")
print("stack: 24 metal planes, 36 semiconductor planes")
print(f"static cation charge {static_charge:.4f} e")
print(f"Born charge from Berry phase {born:.4f} e")
print(f"electronic dielectric constant from free slab {eps_inf:.4f}")
print(f"predicted slope dPhi_n/du {predicted:.4f} eV/nm")
print(f"direct slope, plane {PLANE} {direct:.4f} eV/nm")
print(f"slope if static charge were used {static_guess:.4f} eV/nm")
print(f"slope if screening were left out {bare_guess:.4f} eV/nm")
for p, value in near.items():
    print(f"direct/predicted slope, plane {p} from metal: {value / predicted:.4f}")
print(f"direct/predicted slope, plane {PLANE} from metal: {direct / predicted:.5f}")
print(f"anion moved alone: slope {anion_slope:.4f} eV/nm")
print(f"anion follows by 20%: slope {follow_slope:.4f} eV/nm")
print(f"neutral plane moved whole: slope {whole_slope:.5f} eV/nm")
print(f"barrier, metal 1 (site energy 0.6 eV) {contact.barrier():.4f} eV")
print(f"barrier, metal 2 (site energy -0.6 eV) {contact2.barrier():.4f} eV")
print(f"direct slope with metal 2 {direct2:.4f} eV/nm")
print(f"external field {FIELD} V/nm, field inside {field_in:.5f} V/nm")
print(f"force per internal field {force_charge:.4f} e")
print(f"larger stack (34+44 planes, plane 16) slope {direct_large:.4f} eV/nm")
print(f"shift of slope with stack size {direct_large - direct:.5f} eV/nm")
for u, value in nonlinear.items():
    print(f"departure from linear law at u = {u} nm: {value:.2f} %")
print("EXAMPLE: Ag on n-InP(110), rough typical inputs")
print(f"lattice constant {lattice} nm, In Born charge {born_in} e")
print(f"dielectric constants: electronic {eps_e}, static {eps_s}")
print(f"mass {mass} m_e, doping {doping:.0e} cm^-3, T {temperature:.0f} K")
print(f"barrier before {barrier0} eV, displacement {u_in} nm (toward metal)")
print(f"cell area {area:.4f} nm^2, e/eps0 {E_OVER_EPS0:.3f} V nm")
print(f"barrier shift {shift:.4f} eV, per 0.001 nm {shift / abs(u_in) / 1e3:.4f} eV")
print(f"kT {kT:.5f} eV, thermionic current factor {np.exp(-shift / kT):.4f}")
print(f"shift if P of the same plane follows by 20% {0.8 * shift:.4f} eV")
print(f"depletion field before {field0 / 1e8:.4f}, after {field1 / 1e8:.4f} MV/cm")
print(f"rough breakdown field {breakdown} MV/cm, ratio {field1 / 1e8 / breakdown:.3f}")
print(f"image lowering {lowering0:.4f} eV, its change {lowering_change:.4f} eV")
print(f"change of depletion drop over {plane_distance} nm {drop_change:.5f} eV")
print(f"tunnelling energy E00 {e00:.5f} eV, E00/kT {e00 / kT:.3f}")
print(f"band density of states {n_c:.2e} cm^-3, doping ratio {doping / n_c:.3f}")
print("all tests passed")
```

Printed output:

```
MODEL CRYSTAL AND CONTACT
plane spacing 0.2 nm, cell area 0.25 nm^2, smearing 0.05 nm
half splitting 2.5 eV, on-site repulsion 1.0 eV
hopping between planes 1.8 eV, within a plane 1.0 eV
electronic smearing kT 0.05 eV, difference step 0.0005 nm
stack: 24 metal planes, 36 semiconductor planes
static cation charge 0.6496 e
Born charge from Berry phase 2.5474 e
electronic dielectric constant from free slab 3.8548
predicted slope dPhi_n/du -47.8312 eV/nm
direct slope, plane 12 -47.8305 eV/nm
slope if static charge were used -12.1971 eV/nm
slope if screening were left out -184.3793 eV/nm
direct/predicted slope, plane 1 from metal: 0.6633
direct/predicted slope, plane 2 from metal: 0.8208
direct/predicted slope, plane 3 from metal: 0.9278
direct/predicted slope, plane 4 from metal: 0.9692
direct/predicted slope, plane 6 from metal: 0.9956
direct/predicted slope, plane 12 from metal: 0.99999
anion moved alone: slope 47.8307 eV/nm
anion follows by 20%: slope -38.2645 eV/nm
neutral plane moved whole: slope 0.00018 eV/nm
barrier, metal 1 (site energy 0.6 eV) 1.7753 eV
barrier, metal 2 (site energy -0.6 eV) 1.9256 eV
direct slope with metal 2 -47.8307 eV/nm
external field 0.1 V/nm, field inside 0.02594 V/nm
force per internal field 2.5473 e
larger stack (34+44 planes, plane 16) slope -47.8314 eV/nm
shift of slope with stack size -0.00089 eV/nm
departure from linear law at u = -0.005 nm: -0.07 %
departure from linear law at u = 0.005 nm: -0.07 %
departure from linear law at u = -0.01 nm: -0.30 %
departure from linear law at u = 0.01 nm: -0.30 %
EXAMPLE: Ag on n-InP(110), rough typical inputs
lattice constant 0.59 nm, In Born charge 2.5 e
dielectric constants: electronic 9.6, static 12.5
mass 0.08 m_e, doping 1e+17 cm^-3, T 300 K
barrier before 0.5 eV, displacement -0.005 nm (toward metal)
cell area 0.2461 nm^2, e/eps0 18.095 V nm
barrier shift 0.0957 eV, per 0.001 nm 0.0191 eV
kT 0.02585 eV, thermionic current factor 0.0247
shift if P of the same plane follows by 20% 0.0766 eV
depletion field before 0.1148, after 0.1263 MV/cm
rough breakdown field 0.5 MV/cm, ratio 0.253
image lowering 0.0364 eV, its change 0.0018 eV
change of depletion drop over 1.5 nm 0.00172 eV
tunnelling energy E00 0.00587 eV, E00/kT 0.227
band density of states 5.68e+17 cm^-3, doping ratio 0.176
all tests passed
```
